# Appendix: Diffusivity and solubility limit from hydride onset times in an ion-pump cathode

## Problem and data

An ion pump removes hydrogen from an annealing chamber. The gas reaches the pump through an orifice, and the pump's model metal cathode absorbs it. Hydride forms at the cathode surface when the concentration of dissolved hydrogen atoms there reaches the solubility limit $C_s$. The task is to infer $C_s$ and the diffusion coefficient $D$ of hydrogen atoms in the metal from measured onset times, and to find the uncertainties of both.

All readings below are made up for this exercise and rounded as data are. The orifice has a hydrogen conductance $C=$ 0.0100 m³/s, the exposed cathode area is $A=$ 400 cm², and the gas temperature is $T=$ 295 K. $P$ denotes the steady pressure drop across the orifice, and $t$ the time from the start of absorption to hydride onset. Each run starts with hydrogen-free metal.

| Run | Absorber | $P$ (Pa) | $t$ (s) |
|---|---|---|---|
| 1 | thick cathode | 6.00 × 10⁻³ | 11300 |
| 2 | thick cathode | 8.00 × 10⁻³ | 6100 |
| 3 | thick cathode | 12.0 × 10⁻³ | 2790 |
| f | foil | 4.00 × 10⁻³ | 7140 |

The thick cathode is a plate of thickness $L=$ 1.50 mm. In run f the same area is covered by a foil of the same metal, of thickness $\ell=$ 0.0100 mm, on a backing that hydrogen cannot enter. The back face of the thick plate is sealed as well.

The relative standard uncertainties are $u_t=$ 2.0 % for each onset time, $u_P=$ 0.5 % for each pressure drop, and $u_\ell=$ 2.0 % for the foil thickness. A further 5.0 %, called $u_\kappa$, applies to the conversion from pressure drop to atomic flux and is common to all runs. The errors are independent of one another.

The model rests on these premises:

- The metal temperature is the same in all runs, and $D$ is independent of concentration.
- There is no trapping, and the surface does not recede.
- Hydrogen enters at the front face, uniformly over $A$.
- All gas that passes the orifice is absorbed, and there is no other source of hydrogen.
- Hydride appears without supersaturation.

## From pressure drop to flux

The orifice passes a throughput $CP$, which is $CP/(k_BT)$ molecules per unit time. Each molecule supplies two atoms, so the net absorbed atomic flux is

$$J=\kappa P,\qquad \kappa=\frac{2C}{Ak_BT}.$$

For runs 1 to 3 this gives 7.37 × 10¹³, 9.82 × 10¹³ and 1.47 × 10¹⁴ atoms cm⁻² s⁻¹. For the foil it gives 4.91 × 10¹³ atoms cm⁻² s⁻¹.

## Surface concentration under constant flux

Let $c(x,t)$ be the concentration in a plate of thickness $w$. It obeys $\partial_t c=D\,\partial_x^2c$ with $c(x,0)=0$, $-D\,\partial_xc=J$ at $x=0$, and $\partial_xc=0$ at $x=w$. The Laplace transform in time, with variable $s$, turns this into an ordinary differential equation whose solution at the front face is

$$\tilde c(0,s)=\frac{J}{\sqrt D\,s^{3/2}}\coth\!\left(w\sqrt{s/D}\right).$$

**Thick plate.** Expand $\coth y=1+2\sum_{n\ge1}e^{-2ny}$ and invert term by term:

$$c(0,t)=2J\sqrt{\frac{t}{\pi D}}\left[1+2\sqrt\pi\sum_{n=1}^{\infty}\operatorname{ierfc}(nz)\right],\qquad z=\frac{w}{\sqrt{Dt}},$$

where $\operatorname{ierfc}(z)=e^{-z^2}/\sqrt\pi-z\,\operatorname{erfc}(z)$. The sum is the effect of the sealed back face. Since $\operatorname{ierfc}(z)\le e^{-z^2}/\sqrt\pi$ and $n^2\ge n$, the correction in the bracket is at most $2/(e^{z^2}-1)$. It vanishes for $\sqrt{Dt}\ll w$, and then

$$c(0,t)=2J\sqrt{\frac{t}{\pi D}},\qquad t_h=\frac{\pi D C_s^2}{4J^2}.$$

The second equation follows from $c(0,t_h)=C_s$. The diffusion length has to be well below the thickness: at $\sqrt{Dt}=w$ the back face already raises the surface concentration by 18.2 %.

**Thin plate.** The same transform can be inverted through its poles. Near $s=0$, $\coth y=1/y+y/3+\dots$ gives a linear term and a constant. The other poles, at $s=-n^2\pi^2D/w^2$, give decaying exponentials:

$$c(0,t)=\frac{Jt}{w}+\frac{Jw}{D}\left[\frac13-\frac{2}{\pi^2}\sum_{n=1}^{\infty}\frac{e^{-n^2\pi^2Dt/w^2}}{n^2}\right].$$

At late times the exponentials drop out. The foil then fills at the uniform rate $J/w$, and its front face stays ahead of the mean concentration by $Jw/(3D)$.

## What the thick-cathode runs determine

With $J=\kappa P$, the onset law says that $B=P^2t$ has the same value in all three runs:

$$B=\frac{\pi D C_s^2}{4\kappa^2}.$$

Runs 1 and 3 test the exponent. The slope $\ln(t_1/t_3)/\ln(P_3/P_1)$ is 2.02. Its standard uncertainty, evaluated about the predicted value 2, is $\sqrt{2(u_t^2+4u_P^2)}/\ln(P_3/P_1)=$ 0.046. The data therefore agree with 2 within one standard uncertainty. Uniform filling of a plate, $t\propto1/J$, would give 1.

Each $\ln B_i=2\ln P_i+\ln t_i$ has the variance $u_t^2+4u_P^2$. With equal variances, least squares gives the mean of the logarithms, so the estimate is the geometric mean

$$\bar B=(B_1B_2B_3)^{1/3},\qquad u_B=\sqrt{\frac{u_t^2+4u_P^2}{3}}.$$

The result is $\bar B=$ 0.400 Pa² s with $u_B=$ 1.29 %. The sum of squared deviations of $\ln B_i$, divided by the variance of one run, is 1.78. Its expectation for two degrees of freedom is 2.

These runs fix the product $DC_s^2$ alone. Multiplying $D$ by four and halving $C_s$ leaves every thick-plate onset time unchanged. The foil supplies the missing length scale.

## Separating the two parameters

The late-time law for the foil and the thick-plate law give

$$C_s=\kappa P_f\left(\frac{t_f}{\ell}+\frac{\ell}{3D}\right),\qquad \sqrt D\,C_s=2\kappa\sqrt{\frac{\bar B}{\pi}}.$$

Insert the first into the second. The factor $\kappa$ cancels. With $\theta=Dt_f/\ell^2$,

$$\sqrt\theta+\frac{1}{3\sqrt\theta}=g,\qquad g=\frac{2}{P_f}\sqrt{\frac{\bar B}{\pi t_f}}.$$

This is a quadratic equation in $\sqrt\theta$, and its larger root is

$$\sqrt\theta=\frac{g+\sqrt{g^2-4/3}}{2}.$$

The choice of root follows from the full solution. Without the late-time approximation the left side is

$$f(\theta)=\frac{2}{\sqrt\pi}+4\sum_{n=1}^{\infty}\operatorname{ierfc}\!\left(\frac{n}{\sqrt\theta}\right).$$

Because $\operatorname{ierfc}'(z)=-\operatorname{erfc}(z)<0$, $f$ increases strictly with $\theta$, and $f(\theta)=g$ has at most one solution. The exponentials make $f$ smaller than its late-time form, so $f<g$ at the larger root. At the smaller root $f$ is lower still, so that root is no solution.

The data give $g=$ 2.11 and $\theta=$ 3.76. The neglected part of $f$ is at most $e^{-\pi^2\theta}/(3\sqrt\theta)=$ 1.3 × 10⁻¹⁷. Solving $f(\theta)=g$ numerically with the image sum gives $\theta=$ 3.76, in agreement with the closed form. The parameters follow from $D=\theta\ell^2/t_f$ and the foil equation:

- $D=$ 5.26 × 10⁻¹⁰ cm²/s
- $C_s=$ 3.82 × 10²⁰ atoms/cm³

## How errors in the data carry through

For small relative errors, first-order propagation in logarithms applies. Differentiating the equation for $\theta$ gives

$$\frac{d\ln\theta}{d\ln g}=S,\qquad S=\frac{2(3\theta+1)}{3\theta-1},$$

which equals 2.39 here. From the definition of $g$,

$$d\ln g=\tfrac12\,d\ln\bar B-d\ln P_f-\tfrac12\,d\ln t_f.$$

Since $\ln D=\ln\theta+2\ln\ell-\ln t_f$,

$$d\ln D=\frac S2\,d\ln\bar B-S\,d\ln P_f-\left(1+\frac S2\right)d\ln t_f+2\,d\ln\ell.$$

The thick-plate equation gives $d\ln C_s=d\ln\kappa+\frac12d\ln\bar B-\frac12d\ln D$, hence

$$d\ln C_s=d\ln\kappa+\left(\frac12-\frac S4\right)d\ln\bar B+\frac S2\,d\ln P_f+\left(\frac12+\frac S4\right)d\ln t_f-d\ln\ell.$$

The table lists the magnitude of each coefficient times the uncertainty of its source.

| Source | Contribution to $D$ (%) | Contribution to $C_s$ (%) |
|---|---|---|
| thick runs, $\bar B$ | 1.54 | 0.126 |
| foil pressure drop, $P_f$ | 1.19 | 0.597 |
| foil onset time, $t_f$ | 4.39 | 2.19 |
| foil thickness, $\ell$ | 4 | 2.0 |
| flux scale, $\kappa$ | 0 | 5.0 |

Adding the independent contributions in quadrature gives relative standard uncertainties of 6.3 % for $D$ and 5.8 % for $C_s$. The largest contribution to $D$ comes from the foil onset time, and the largest to $C_s$ from the flux scale. An error in the conductance, in the cathode area or in a common gauge factor shifts $C_s$ in proportion and leaves $D$ unchanged.

The two results are correlated, because the same foil readings enter both. If $a_k$ and $b_k$ are the coefficients of source $k$ in $d\ln D$ and $d\ln C_s$, the covariance is $\sum_k a_kb_ku_k^2$. The correlation coefficient is −0.51.

## Use for a service condition

The inferred parameters predict the onset for a fresh thick cathode at a pressure drop $P_0=$ 1.00 × 10⁻³ Pa, with the same orifice, cathode area, gauge and metal temperature. The onset law gives

$$t_0=\frac{\pi DC_s^2}{4\kappa^2P_0^2}=\frac{\bar B}{P_0^2},$$

which is 4.00 × 10⁵ s. The diffusion length $\sqrt{Dt_0}$ is then 0.145 mm. The bound $2/(e^{z^2}-1)$ on the back-face correction, with $w=L$, is below one part in a million. The bound grows with time and runs 1 to 3 are shorter, so it covers them too.

The uncertainty of this prediction shows why the covariance matters. In $\ln D+2\ln C_s$ the coefficients of $P_f$, $t_f$ and $\ell$ cancel, and what remains is $\ln\bar B+2\ln\kappa$ plus a constant. Division by $\kappa^2$ removes the flux scale. The relative uncertainty of $t_0$ is therefore

$$u_0=\sqrt{u_B^2+4u_P^2},$$

or 1.6 %. This refers to the onset time itself, without the reading error of a new observation. Treating the errors of $D$, $C_s$ and $\kappa$ as independent would give 17 % instead.

The amount absorbed per unit area before hydride forms is $Jt_h=\pi DC_s^2/(4J)$. Within the thick-plate condition, halving the flux makes the onset four times later and doubles the hydrogen that the cathode takes up before its surface turns to hydride.